# Mott Thermopower of a Degenerate Channel from the Sommerfeld Expansion

A two-dimensional electron channel lies along $x$. Its temperature $T(x)$ varies slowly, and no electric current is allowed to flow. The electrochemical potential then varies as well, and the thermopower $S$ measures by how much. The problem derives $S$ from the conductivity at each energy, finds the low-temperature law and its first correction, and applies both to a GaAs channel.

The electron charge is $-e$ with $e>0$. The energy $E$ and the chemical potential $\mu$ are measured from the local band edge $U(x)$, and the electrochemical potential is $\tilde\mu=\mu+U$. The field that drives current is $\mathcal E=(1/e)\,d\tilde\mu/dx$, and at zero current $\mathcal E=S\,dT/dx$. Hence

$$S=\frac1e\frac{d\tilde\mu}{dT}\bigg|_{J=0}.$$

A voltmeter reads $V=-\tilde\mu/e$, so $V_{\rm hot}-V_{\rm cold}=-S\,\Delta T$. Scattering is elastic, collisions between electrons are neglected, the response is linear, and the lattice is at uniform temperature while the electrons are heated. Part (g) examines the neglect of these collisions and the uniform lattice temperature.

## (a) From independent energies to a thermopower

**Question.** Solve the Boltzmann equation with a momentum relaxation time $\tau(E)$, and express $S$ through an energy-resolved conductivity $\sigma(E)$.

**Solution.** The local equilibrium distribution is $f=[e^{(E-\mu)/k_BT}+1]^{-1}$, with $E+U-\tilde\mu$ in place of $E-\mu$ when position is varied. Write $f'=\partial f/\partial E$. At fixed wave vector,

$$\frac{\partial f}{\partial x}=f'\left[\frac{dU}{dx}-\frac{d\tilde\mu}{dx}-\frac{E-\mu}{T}\frac{dT}{dx}\right].$$

The last term arises because the argument of $f$ is divided by $T$. The force $-dU/dx$ contributes $-(dU/dx)\,v_xf'$ to the Boltzmann equation, since $\partial f/\partial(\hbar k_x)=v_xf'$. The two terms in $dU/dx$ cancel:

$$-v_xf'\left[\frac{d\tilde\mu}{dx}+\frac{E-\mu}{T}\frac{dT}{dx}\right]=-\frac{\delta f}{\tau}.$$

This gives $\delta f=\tau v_xf'[\dots]$. Elastic scattering lets each energy relax separately. The current density is $-e$ times the sum of $v_x\delta f$. With density of states $D(E)$, including spin, and the angular average $\langle v_x^2\rangle=v^2/2$,

$$J=\frac1e\int\sigma(E)(-f')\left[\frac{d\tilde\mu}{dx}+\frac{E-\mu}{T}\frac{dT}{dx}\right]dE,\qquad \sigma(E)=\frac{e^2Dv^2\tau}{2}.$$

At uniform temperature $J=G\mathcal E$, with sheet conductivity $G=\int\sigma(-f')\,dE$. Setting $J=0$ and solving for $d\tilde\mu/dT$ gives

$$S=-\frac{1}{eT}\,\frac{\int\sigma(E)(E-\mu)(-f')\,dE}{\int\sigma(E)(-f')\,dE}.$$

The quotient is the mean energy, relative to $\mu$, at which current is carried. A constant $\sigma$ far from the band edge would give nearly zero: states above and below $\mu$ would cancel. If $\sigma$ rises with energy, electrons above $\mu$ win. They diffuse from hot to cold until a field stops them, and $S$ is negative.

## (b) The thermal moments

**Question.** With $y=(E-\mu)/k_BT$, find

$$M_j=\int_{-\infty}^{\infty}\frac{y^j\,dy}{4\cosh^2(y/2)}\qquad\text{for } j=0,\dots,4.$$

**Solution.** The weight is $-df/dy$, so $M_0=f(-\infty)-f(\infty)=1$. It is even in $y$, so $M_1=M_3=0$. For $y>0$ it can be expanded as

$$\frac{e^{-y}}{(1+e^{-y})^2}=\sum_{m=1}^{\infty}(-1)^{m+1}m\,e^{-my}.$$

Using $\int_0^\infty y^je^{-my}dy=j!/m^{j+1}$ and doubling for the negative half-line, for $j=2,4$,

$$M_j=2\,j!\sum_{m=1}^{\infty}\frac{(-1)^{m+1}}{m^j}=2\,j!\,(1-2^{1-j})\,\zeta(j).$$

The last form follows by subtracting twice the even terms from the full sum $\zeta(j)=\sum m^{-j}$. With $\zeta(2)=\pi^2/6$ and $\zeta(4)=\pi^4/90$,

$$M_2=4\cdot\frac12\cdot\frac{\pi^2}{6}=\frac{\pi^2}{3},\qquad M_4=48\cdot\frac78\cdot\frac{\pi^4}{90}=\frac{7\pi^4}{15}.$$

Direct quadrature gives 3.289868 and 45.457576, in agreement.

## (c) The low-temperature law and its correction

**Question.** Expand $\sigma(E)$ about $\mu$ and find $S$ to order $T^3$. What must be small?

**Solution.** Let $\sigma,\sigma',\sigma'',\sigma'''$ denote values at $\mu$:

$$\sigma(\mu+k_BTy)=\sigma+k_BTy\,\sigma'+\tfrac12(k_BTy)^2\sigma''+\tfrac16(k_BTy)^3\sigma'''+\dots$$

The integrals start at the band edge, $y=-\mu/k_BT$. Extending them to $-\infty$ costs terms of order $e^{-\mu/k_BT}$, apart from powers of $\mu/k_BT$. Only even powers of $y$ survive. The numerator has an additional factor $k_BTy$ and selects odd derivatives:

$$\int\sigma(E-\mu)(-f')dE=\frac{\pi^2}{3}(k_BT)^2\sigma'+\frac{7\pi^4}{90}(k_BT)^4\sigma'''+\dots$$

$$\int\sigma(-f')dE=\sigma+\frac{\pi^2}{6}(k_BT)^2\sigma''+\dots$$

Take out $(\pi^2/3)(k_BT)^2\sigma'$ above and $\sigma$ below. The remaining numerator correction has coefficient $(7\pi^4/90)/(\pi^2/3)=7\pi^2/30$. Using $1/(1+u)=1-u+\dots$ for the denominator,

$$S=-\frac{\pi^2k_B^2T}{3e}\left.\frac{d\ln\sigma}{dE}\right|_\mu\left\{1+(k_BT)^2\left[\frac{7\pi^2}{30}\frac{\sigma'''}{\sigma'}-\frac{\pi^2}{6}\frac{\sigma''}{\sigma}\right]+O(T^4)\right\}.$$

The factor before the braces is the Mott formula. One power of $k_BT$ comes from the width of the thermal window. The other comes from the change of $\sigma$ across it, and division by $T$ leaves $k_B^2T$.

The condition is that $k_BT$ be small compared with the energy over which $\sigma(E)$ changes appreciably. Degeneracy alone, $k_BT\ll\mu$, is not enough if $\sigma$ has a narrow feature at $\mu$. The braces also assume $\sigma'\neq0$; if $\sigma'=0$, the $\sigma'''$ term leads.

The orders were tested on $\sigma\propto E^2/(1+E)$ at $\mu=1$, in dimensionless units. Errors are taken relative to the Mott term. Halving $k_BT$ from 0.02 to 0.01 reduces the error of the Mott term by a factor of 4.006. With the correction included, the error falls by a factor of 16.06. These are the factors expected of errors proportional to $T^2$ and $T^4$.

## (d) Remote charged dopants

**Question.** A parabolic band of mass $m$ holds a sheet density $n$. Electrons scatter from $N$ random charges per area in a plane at distance $d$. Find $S$ in terms of $p=d\ln\tau/d\ln E$, then find $p$ and its limit for large $kd$.

**Solution.** Here $D=m/(\pi\hbar^2)$ is constant and $v^2=2E/m$, so

$$\sigma(E)=\frac{e^2E\tau}{\pi\hbar^2}=\frac{2e^2}{h}\frac{E}{\hbar/\tau},\qquad \frac{d\ln\sigma}{d\ln E}=1+p.$$

The density is $n=Dk_BT\ln(1+e^{\mu/k_BT})$. With $E_F=n/D$, this inverts to

$$\mu=k_BT\ln(e^{E_F/k_BT}-1)=E_F+k_BT\ln(1-e^{-E_F/k_BT}).$$

The difference from $E_F$ is exponentially small, so the Mott term becomes

$$S\simeq-\frac{\pi^2}{3}\frac{k_B}{e}\frac{k_BT}{E_F}(1+p).$$

For the scattering, let $\epsilon$ be the permittivity. The bare interaction has magnitude $e^2e^{-qd}/(2\epsilon q)$. In the Thomas–Fermi approximation a potential energy $V$ induces a density $-DV$, which adds $-(e^2D/2\epsilon q)V$. Solving for $V$,

$$|V(q)|=\frac{e^2}{2\epsilon}\frac{e^{-qd}}{q+q_s},\qquad q_s=\frac{e^2D}{2\epsilon}.$$

For scattering through an angle $\phi$, $q=2k\sin(\phi/2)$. The golden rule, weighted by the momentum loss $1-\cos\phi$, gives

$$\frac1\tau=\frac{Nm}{\pi\hbar^3}\int_0^\pi(1-\cos\phi)\,V(q)^2\,d\phi.$$

Since $E\propto k^2$, $p=-\tfrac12\,d\ln(1/\tau)/d\ln k$. At fixed angle $q\propto k$, and the logarithmic derivative of $V^2$ is $-2qd-2q/(q+q_s)$. Therefore

$$p=\left\langle qd+\frac{q}{q+q_s}\right\rangle,$$

averaged with weight $(1-\cos\phi)e^{-2qd}/(q+q_s)^2$.

When $kd\gg1$, the exponential confines $q$ to about $1/d\ll k$. Then $q\simeq k\phi$ and $1-\cos\phi\simeq q^2/2k^2$, while $d\phi\simeq dq/k$:

$$\frac1\tau\propto\frac1{k^3}\int_0^\infty\frac{q^2e^{-2qd}}{(q+q_s)^2}\,dq.$$

The integral no longer depends on $k$. Hence $\tau\propto E^{3/2}$ and $p\to3/2$, whatever the value of $q_s$. Faster electrons are deflected less by the smooth potential, which adds to the rise of $\sigma$ with energy.

## (e) A GaAs channel at 4 K

**Question.** Take $m=0.067$ free-electron masses, dielectric constant 12.9, $n=N=3.00\times10^{11}$ cm$^{-2}$ and $d=30$ nm. How good is the Mott value at 4 K? What happens at 16 K with $\sigma(E)$ held fixed?

**Solution.** The density of states is $2.7988\times10^{13}$ eV$^{-1}$cm$^{-2}$, so

$$E_F=\frac{3.00\times10^{11}}{2.7988\times10^{13}}\ \text{eV}=10.72\ \text{meV},\qquad \frac{k_BT}{E_F}=\frac{0.3447}{10.719}=0.03216.$$

The Fermi wave number is $k_F=0.1373$ nm$^{-1}$, so $k_Fd=4.1$. The angular average gives $p=1.520$, already close to 3/2. A numerical derivative of the scattering rate gives the same value. With $k_B/e=86.17$ µV/K,

$$S\simeq-3.290\times86.17\times0.03216\times2.520=-22.98\ \mu\text{V/K}.$$

The full thermal integral gives $-22.87$ µV/K, smaller in magnitude by 0.463% of the Mott value. The next term of the expansion predicts 0.466%. Its size can be seen from a pure power $\sigma\propto E^{5/2}$, for which $E^2\sigma'''/\sigma'=0.75$ and $E^2\sigma''/\sigma=3.75$:

$$(0.03216)^2\,[2.303\times0.75-1.645\times3.75]=-0.0046.$$

A separate calculation joins two reservoirs, 0.02 K apart about 4 K, through the same $\sigma(E)$. It adjusts their electrochemical potentials until $\int\sigma(f_{\rm hot}-f_{\rm cold})\,dE=0$. The resulting thermopower is also $-22.87$ µV/K.

At 16 K, with $\sigma(E)$ unchanged, the Mott value is $-91.9$ µV/K and the full integral gives $-85.8$ µV/K. The difference is 6.6% of the Mott value. This comparison isolates the expansion error; it is not a forecast for a device at 16 K, where phonon scattering and collisions between electrons would both matter.

## (f) Can a density sweep replace the energy derivative?

**Question.** Suppose $G$ is measured against $n$, and $d\ln G/d\ln n$ is used for $1+p$. When is this justified?

**Solution.** At low temperature $G(n)\simeq\sigma(E_F;n)$, where the second argument records any change of the scattering potential with density. Since $E_F\propto n$,

$$\frac{d\ln G}{d\ln n}=\frac{\partial\ln\sigma}{\partial\ln E}\bigg|_{E_F}+\frac{\partial\ln\sigma}{\partial\ln n}\bigg|_E.$$

The Mott formula contains the first term alone. If the charges and the channel profile stay fixed, the second term vanishes here, because $q_s$ depends on the constant $D$ and not on $n$. The calculated slope at 4 K is 2.507, and the inferred $S$ is $-22.9$ µV/K, as it should be. The slope lies slightly below $1+p=2.520$ because $G$ is thermally averaged.

Now let the density be changed through the doping, with $N=n$ in every sample. The rate is proportional to $N$, so the second term is $-1$. The slope falls to 1.507 and the inferred thermopower to $-13.7$ µV/K, about 40% too small in magnitude. A gate also makes the second term nonzero, because the thickness of the sheet changes with density. For a profile $z^2e^{-bz}$ with $b=0.25$ nm$^{-1}$ and its centroid 30 nm from the dopants, letting $b\propto n^{1/3}$ lowers the slope from 2.52 to 2.31 and the inferred magnitude of $S$ by about 8%.

## (g) Where the result fails, and what a real channel adds

**Question.** First evaluate $S$ for $\sigma=A(E-E_c)$ above an edge $E_c$, zero below it, with $\mu=E_c$. Then estimate what the GaAs model omits, including phonon drag if the lattice also carries the temperature gradient.

**Solution: the edge.** The slope of $\ln\sigma$ is undefined at $\mu$, but the integrals of part (a) remain finite:

$$S=-\frac{k_B}{e}\,\frac{\int_0^\infty y^2(-df/dy)\,dy}{\int_0^\infty y(-df/dy)\,dy}=-\frac{k_B}{e}\,\frac{\pi^2/6}{\ln2}=-2.373\,\frac{k_B}{e}.$$

The numerator is half of $M_2$. Integration by parts turns the denominator into $\int_0^\infty dy/(e^y+1)=\ln2$. The result, $-204.5$ µV/K, does not depend on temperature in this model. Cooling does not restore the Mott law, because the thermal window still straddles the edge.

**Solution: phonon drag.** It is easiest to find the heat carried by phonons when a current flows at uniform temperature. Let electrons drift at velocity $v_d$, and let $\mu_{ph}$ be the mobility that phonon scattering alone would allow. Each electron gives momentum to phonons at the rate $ev_d/\mu_{ph}$. A phonon of speed $s$ keeps this momentum for a time $\Lambda/s$, where $\Lambda$ is its mean free path. Its energy flux is $s^2$ times its momentum, so the heat flux per channel width is

$$n\,\frac{ev_d}{\mu_{ph}}\,\frac{\Lambda}{s}\,s^2=\frac{nev_d\,s\Lambda}{\mu_{ph}}.$$

Dividing by $J=-nev_d$ gives the Peltier coefficient, and the Kelvin relation $S=\Pi/T$ gives

$$S_{\rm drag}=-\frac{s\Lambda}{\mu_{ph}T}.$$

The golden rule for screened deformation-potential coupling, with $s=5200$ m/s, mass density 5320 kg/m$^3$, an 8 eV deformation potential and a sheet profile $z^2e^{-bz}$ with $b=0.25$ nm$^{-1}$, yields $\mu_{ph}=1.05\times10^8$ cm$^2$/Vs, or $1.05\times10^4$ m$^2$/Vs. For $\Lambda=1$ mm,

$$S_{\rm drag}=-\frac{5200\times10^{-3}}{1.05\times10^4\times4}\ \text{V/K}\simeq-120\ \mu\text{V/K}.$$

This is about five times the Mott value. It is a low estimate for the assumed $\Lambda$, to which it is proportional. It screens the coupling with the zero-thickness factor $q/(q+q_s)$; screening with the finite profile roughly halves $\mu_{ph}$ and gives about $-260$ µV/K. It also omits piezoelectric coupling, which, with $h_{14}=1.2\times10^9$ V/m and a transverse sound speed of 3000 m/s, raises the magnitude further, to about $-390$ µV/K.

**Solution: the real device.** The parameters are rough typical ones for a modulation-doped GaAs/AlGaAs channel, and the model mobility, $1.3\times10^6$ cm$^2$/Vs, belongs to a clean structure of that kind. Of the assumptions examined here, the one with the largest effect is the uniform lattice temperature. If the whole sample is heated at one end, the estimate above says that drag dominates, and the Mott value must not be compared with the total. Heating the electrons while the lattice stays uniform removes this drag, but $-23$ µV/K still assumes that electrons do not collide with one another.

Such collisions conserve the total momentum but redistribute it among energies. Their rate, multiplied by $\hbar$, is of order $(k_BT)^2/E_F\simeq0.011$ meV times a factor of order $\ln(E_F/k_BT)$, about 0.03 meV for an electron at the Fermi level, while impurity scattering has $\hbar/\tau\simeq0.013$ meV. At 4 K neither can be neglected. If collisions between electrons dominated, all electrons would share one drift velocity and only the total driving force on them would matter. Setting that force to zero gives the formula of part (a) with constant $\tau$, so $1+p$ is replaced by 1 and $S\simeq-9.1$ µV/K. The diffusion thermopower of a real channel with this impurity scattering is therefore expected between about $-9$ and $-23$ µV/K.

The other omissions estimated here are smaller. Background charges of $10^{14}$ cm$^{-3}$ lower the model mobility to $1.22\times10^6$ cm$^2$/Vs and change $S$ to $-22.4$ µV/K. Zero-temperature static screening weakens abruptly for $q>2k_F$, which puts a kink in $\sigma(E)$ at $E_F$. For remote dopants the kink leaves $S$ at $-22.87$ µV/K, since their scattering at $2k_F$ carries the factor $e^{-4k_Fd}\simeq e^{-16.5}$. Background charges lack this suppression; with them, the kink moves $S$ to $-22.2$ µV/K. Together the two effects reduce the magnitude by about 3% for a sheet of zero thickness. Phonon scattering at 4 K supplies roughly 1 to 5% of the momentum-loss rate for the range of $\mu_{ph}$ above; taken as independent of energy, it lowers the magnitude by about 1 to 3%. The finite thickness of the sheet moves $S$ by less than 0.5%, though it changes the mobility by a factor of up to about 1.8. The local description also needs lengths well above the mean free path, about 12 µm here. Heated electrons cool to the lattice over some 40 to 90 µm, so this condition is only moderately met, and a channel narrower than the mean free path adds boundary scattering.

The model also assumes that only the first subband is occupied. A triangular well with the constant field $en/2\epsilon=21$ kV/cm, half the interface value, puts the second subband 23.8 meV above the first, or $38\,k_BT$ above $E_F$. In a real well the electrons' own charge weakens the field away from the interface, which lowers the upper level, while fixed depletion charge behind the channel strengthens the field and raises it. A self-consistent well reaches the spacing above only with about $10^{11}$ cm$^{-2}$ of depletion charge; with $4.6\times10^{10}$ cm$^{-2}$ the spacing is 16 to 19 meV, and with $10^{10}$ cm$^{-2}$ or less the second subband lies within a few $k_BT$ of the Fermi level. It then fills and the one-band result no longer applies, so its position must be checked for a given device. Nonparabolicity enters on the scale of the kinetic energy divided by the gap. Motion in the plane gives $E_F/E_{\rm gap}\simeq0.7\%$, for a gap of roughly 1.5 eV, and the kinetic energy of confinement adds a contribution of the same order. Weak localisation, of order $(e^2/\pi h)\ln(\tau_\varphi/\tau)$ with $\tau_\varphi$ the phase-coherence time, changes the conductivity by about 0.02% per unit of the logarithm.

## Computed values

```
second, fourth thermal moment: 3.289868, 45.457576
error ratio on halving T, Mott term: 4.006
error ratio on halving T, with correction: 16.06
kB/e: 86.173 uV/K
S at a linear conductivity edge: -2.3731 kB/e
same in uV/K: -204.5
mass ratio, dielectric constant: 0.067, 12.9
sheet density: 3.00e+11 cm^-2
dopant distance: 30.0 nm; temperature: 4.0 K
density of states: 2.7988e+13 eV^-1 cm^-2
Fermi energy: 10.719 meV; kT: 0.3447 meV
kT/E_F: 0.03216; exp(-E_F/kT): 3.1e-14
Fermi wave number: 0.1373 nm^-1
screening wave number: 0.1963 nm^-1
hbar/tau: 0.01287 meV
mobility: 1.343e+06 cm^2/Vs
sheet conductivity: 64.53 mS
exponent p, formula: 1.5201; numeric: 1.5201
exponent p at 600 nm distance: 1.5001
S Mott: -22.975 uV/K
S full integral: -22.868 uV/K
S from zero-current voltage: -22.868 uV/K
full/Mott - 1: -0.463 %
predicted by next term: -0.466 %
at 16 K, same sigma(E), Mott: -91.90 uV/K
at 16 K, same sigma(E), full: -85.79 uV/K
dlnG/dln n, fixed charges: 2.5071
dlnG/dln n, dopants follow n: 1.5071
S inferred, fixed charges: -22.86 uV/K
S inferred, dopants follow n: -13.74 uV/K
S with screening kink: -22.868 uV/K
background charge density: 1.0e+14 cm^-3
mobility with background: 1.220e+06 cm^2/Vs
S with background: -22.41 uV/K
S with background and kink: -22.17 uV/K
well field: 0.0210 MV/cm
subband spacing: 23.8 meV
(second subband - E_F)/kT: 38.0
band gap (rough): 1.5 eV; E_F/gap: 0.0071
weak localisation per unit log: 0.0191 %
sound speed: 5200 m/s; density: 5320 kg/m^3
deformation potential: 8.0 eV
sheet profile parameter b: 0.25 nm^-1
phonon path: 1.0 mm
phonon-limited mobility: 1.05e+08 cm^2/Vs
phonon-drag S, lattice gradient: -124 uV/K
```
